# Optimum die area and the $R_\mathrm{on}Q_\mathrm{gd}$ figure of merit

A larger power MOSFET conducts with less resistance, but its gate driver must move more charge to switch it. The sum of conduction loss and voltage-ramp loss therefore has a minimum at a definite die area. At this minimum the two losses are equal. For a given shape of the charge curve, the device enters the minimum loss through the product of on-resistance and gate–drain charge.

## Premises and conventions

The transistor switches an inductive load at frequency $f$. Its drain–source voltage is $v$, equal to $V$ in the off state. The following premises hold throughout.

1. The drain current is a constant $I$ during both voltage ramps. Its root-mean-square value over a full period is $I_\mathrm{rms}$.
2. The on-state voltage is set to zero as the lower end of each ramp. It is kept in the conduction loss.
3. During a ramp the gate voltage stays at one plateau value, the same for turn-on and turn-off. The driver supplies or removes a current of constant magnitude $I_g$.
4. The die consists of identical cells in parallel, with active area $A$. Hence
$$R_\mathrm{on}=\frac{R_\mathrm{sp}}{A},\qquad Q_\mathrm{gd}=A\,Q_\mathrm{gd,sp},$$
where $R_\mathrm{sp}$ is a resistance times an area and $Q_\mathrm{gd,sp}$ is a charge per area.
5. The quantities $f,V,I,I_\mathrm{rms},I_g,R_\mathrm{sp}$ and $Q_\mathrm{gd,sp}$ do not depend on $A$.
6. The loss $P$ comprises conduction and the two voltage ramps. Losses during the current ramps, losses in other components and the remaining gate-drive loss are outside $P$.

All charges, fields and currents below are magnitudes. The elementary charge is $q$.

## Loss of the voltage ramps

Let $Q(v)$ be the gate–drain charge per area exchanged when the drain voltage goes from $0$ to $v$ at the plateau gate voltage. It increases with $v$, and $Q(V)=Q_\mathrm{gd,sp}$.

Because the gate voltage is constant on the plateau, the gate–source capacitance takes no current. The whole gate current then changes the gate–drain charge. At turn-off,
$$A\,\frac{dQ}{dt}=I_g,\qquad dt=\frac{A}{I_g}\,dQ .$$
The energy entering through the drain terminal during this ramp is
$$E_\mathrm{off}=\int I\,v\,dt=\frac{IA}{I_g}\int_0^{Q_\mathrm{gd,sp}}v\,dQ .$$

Define the dimensionless ramp factor
$$\eta=\frac{1}{V Q_\mathrm{gd,sp}}\int_0^{Q_\mathrm{gd,sp}}v\,dQ .\tag{1}$$
Then $E_\mathrm{off}=\eta VIAQ_\mathrm{gd,sp}/I_g$. At turn-on the same charge is traversed in the opposite direction by a current of the same magnitude, so $E_\mathrm{on}=E_\mathrm{off}$.

A pair of ramps returns the device capacitances to their initial charge. The gate–drain charge enters and leaves the gate at the same plateau voltage, so the gate terminal supplies no net energy over the pair. The energy taken in through the drain is therefore turned into heat, including the energy stored at turn-off and released in the channel at turn-on. With $f$ pairs per unit time,
$$P_\mathrm{sw}=2\eta\,\frac{fVI\,Q_\mathrm{gd,sp}}{I_g}\,A .\tag{2}$$

Two charge curves give simple values of $\eta$. If the charge is proportional to the voltage, then $v=VQ/Q_\mathrm{gd,sp}$ and
$$\eta=\int_0^1 s\,ds=\frac12 .$$
The voltage is then linear in time, and equation (2) becomes $P_\mathrm{sw}=fVIQ_\mathrm{gd,sp}A/I_g$.

If the charge is proportional to $\sqrt v$, then $v=V(Q/Q_\mathrm{gd,sp})^2$ and
$$\eta=\int_0^1 s^2\,ds=\frac13 .$$
More of the charge is moved at low voltage, and the same total charge costs less energy.

## The optimum area

The conduction loss is $I_\mathrm{rms}^2R_\mathrm{on}=I_\mathrm{rms}^2R_\mathrm{sp}/A$. The total is
$$P(A)=\frac aA+bA,\qquad a=I_\mathrm{rms}^2R_\mathrm{sp},\qquad b=2\eta\,\frac{fVIQ_\mathrm{gd,sp}}{I_g}.\tag{3}$$
Both coefficients are positive. Completing the square gives
$$P(A)=2\sqrt{ab}+\left(\sqrt{\frac aA}-\sqrt{bA}\right)^2 .$$
The square is never negative, and it vanishes if and only if $a/A=bA$. The minimum over all positive areas is therefore reached when conduction loss and ramp loss are equal. It lies at
$$A_\mathrm{opt}=\sqrt{\frac ab}=I_\mathrm{rms}\sqrt{\frac{R_\mathrm{sp}I_g}{2\eta fVIQ_\mathrm{gd,sp}}},\tag{4}$$
and its value is
$$P_\mathrm{min}=2\sqrt{ab}=2I_\mathrm{rms}\sqrt{2\eta\,\frac{fVI}{I_g}\,R_\mathrm{sp}Q_\mathrm{gd,sp}} .\tag{5}$$
For a linear voltage ramp, $2\eta=1$ and
$$P_\mathrm{min}=2I_\mathrm{rms}\sqrt{\frac{fVI\,R_\mathrm{sp}Q_\mathrm{gd,sp}}{I_g}} .$$

The cost of another area follows from equation (3). With $A=xA_\mathrm{opt}$, the two terms are $\sqrt{ab}/x$ and $x\sqrt{ab}$, so
$$\frac{P(xA_\mathrm{opt})}{P_\mathrm{min}}=\frac12\left(x+\frac1x\right).\tag{6}$$
An area twice the optimum and an area half the optimum both raise the loss by the factor $5/4$.

## The device figure of merit

The area cancels in the product
$$R_\mathrm{on}Q_\mathrm{gd}=\frac{R_\mathrm{sp}}{A}\,A\,Q_\mathrm{gd,sp}=R_\mathrm{sp}Q_\mathrm{gd,sp}.$$
This product therefore describes the cell design and not the size of the die. By equation (5), $P_\mathrm{min}$ is proportional to its square root when the circuit quantities and $\eta$ are fixed. A smaller product means a smaller minimum loss.

If two designs have different charge curves, equation (5) shows that the quantity to compare is $\eta R_\mathrm{on}Q_\mathrm{gd}$. Equal products $R_\mathrm{on}Q_\mathrm{gd}$ then do not imply equal minimum losses.

## The ideal one-dimensional drift region

The figure of merit can be expressed through material constants, the breakdown and blocked voltages and a geometric fraction for a drift region with the following properties.

- It is an n-type layer of uniform donor density $N_D$, thickness $W$, permittivity $\varepsilon$ and electron mobility $\mu$. All donors are ionised.
- At the breakdown voltage $V_B$ the layer is just fully depleted. The field falls linearly from the critical field $E_c$ to zero across it.
- $E_c$ is treated as a material constant, independent of $N_D$.
- The on-resistance is that of the undepleted drift layer, with current through the full die area.
- Field lines from the donors under a fraction $\gamma$ of the die area end on the gate. The voltage $v$ drops across the depletion layer; built-in and plateau voltages are set to zero there.

The area under the triangular field profile gives
$$V_B=\int_0^W E_c\left(1-\frac xW\right)dx=\frac{E_cW}{2},\qquad W=\frac{2V_B}{E_c}.$$
Gauss's law across the depleted layer gives $qN_DW=\varepsilon E_c$, hence
$$N_D=\frac{\varepsilon E_c^2}{2qV_B}.$$
The specific resistance is the thickness divided by the conductivity:
$$R_\mathrm{sp}=\frac{W}{q\mu N_D}=\frac{4V_B^2}{\varepsilon\mu E_c^3}.\tag{7}$$

For the gate–drain charge, consider a depletion depth $x_d$ at voltage $v$. Integrating its triangular field gives $v=qN_Dx_d^2/(2\varepsilon)$. The charge on the gate per die area is
$$Q(v)=\gamma qN_Dx_d=\gamma\sqrt{2\varepsilon qN_Dv}=\gamma\varepsilon E_c\sqrt{\frac{v}{V_B}} .$$
Let the blocked voltage be $V=uV_B$ with $0<u\le1$. Then
$$Q_\mathrm{gd,sp}=\gamma\sqrt u\,\varepsilon E_c,\qquad \eta=\frac13,\tag{8}$$
where the ramp factor follows from the square-root charge curve.

Multiplication of equations (7) and (8) removes the permittivity:
$$R_\mathrm{sp}Q_\mathrm{gd,sp}=\frac{4\gamma\sqrt u\,V_B^2}{\mu E_c^2}.$$
Inserting this product and $\eta=1/3$ into equation (5) yields
$$P_\mathrm{min}=\frac{4I_\mathrm{rms}V_B}{E_c\sqrt\mu}\sqrt{\frac{2\gamma\sqrt u\,fVI}{3I_g}} .\tag{9}$$
At fixed $V_B,V,f,I,I_\mathrm{rms},I_g$ and $\gamma$, the material enters through
$$P_\mathrm{min}\propto\frac{1}{E_c\sqrt\mu}.$$
The combination $E_c\sqrt\mu$ is Huang's material figure of merit. Doubling the critical field halves the minimum loss, whereas doubling the mobility divides it by $\sqrt2$.

The corresponding optimum area follows from equation (4):
$$A_\mathrm{opt}=\frac{2I_\mathrm{rms}V_B}{\varepsilon E_c^2\sqrt\mu}\sqrt{\frac{3I_g}{2\gamma\sqrt u\,fVI}} .$$
The permittivity cancels in the minimum loss but not in the area.

## Illustration: a 650 V silicon superjunction at 100 kHz

In a superjunction, donor charge is balanced laterally by acceptor charge. Equations (7) to (9) rest on a one-dimensional drift region and are not used here. Equations (1) to (6) require the area scaling and the charge curve, and they apply under the premises stated at the start.

**Circuit.** The blocked voltage is 400 V, the load current is 10 A and the gate current is 0.5 A. The load current flows through the transistor for a fraction $D=$ 0.5 of each period. With a rectangular current waveform, $I_\mathrm{rms}=I\sqrt D=$ 7.07 A.

**Pillars.** The model has alternating n and p stripes of equal width $w$, equal dopant density $N$ and length $L$. The n pillars connect to the drain and the p pillars to the source. Assumed parameters are $w=$ 5 µm, $N=$ 3 × 10¹⁵ cm⁻³, an electron mobility of 1200 cm²/(V s), and a mean vertical field $E_v=$ 1.5 × 10⁵ V/cm at the rated voltage. The length is then $L=V_B/E_v=$ 43.3 µm.

Electrons flow through half of the die area. With channel, contact and substrate resistances set to zero and the n pillars undepleted in the on state,
$$R_\mathrm{sp}=\frac{2L}{q\mu N},$$
which gives 0.0150 Ω cm².

Each n pillar is depleted from both sides. Full lateral depletion requires a depth $w/2$ on each side of every junction. With the built-in voltage set to zero, the two equal voltage drops add to
$$V_p=2\,\frac{qN(w/2)^2}{2\varepsilon}=\frac{qNw^2}{4\varepsilon}.$$
The compiled static dielectric constant of silicon is 11.7 at 300 K (Ioffe Institute), and $V_p$ is 29.0 V.

**Gate–drain charge.** An assumed charge $Q_1=$ 10⁻⁷ C/cm² is exchanged between $0$ and $V_p$, in proportion to the lateral depletion depth and hence to $\sqrt v$. A further assumed charge $Q_2=$ 3 × 10⁻⁸ C/cm² is exchanged between $V_p$ and $V$, linearly in $v$. The first part contributes $Q_1V_p/3$ to the integral in equation (1). The second contributes its charge times its mean voltage. Therefore
$$\eta=\frac{Q_1V_p/3+Q_2(V+V_p)/2}{V(Q_1+Q_2)},$$
which is 0.142. This is below the value $1/2$ of a linear ramp.

**Consistency of the ramp.** Below $V_p$ the electron charge removed from the n pillars is $qNL/2$ per die area. It is proportional to the gate–drain charge during this part of the ramp, so its removal draws the constant current $I_gqNL/(2Q_1)=$ 5.21 A. Even with the gate current added, this is less than the load current.

Above $V_p$ the additional voltage is taken to drop as a uniform vertical field. The drain charge per area then grows by $\varepsilon(V-V_p)/L$ while $Q_2$ is exchanged. The associated current is $I_g\varepsilon(V-V_p)/(LQ_2)=$ 1.48 A, again below the load current. The channel thus still carries current during the turn-off ramp, as operation on the plateau requires.

**Optimum.** Equations (4) and (5), with $Q_\mathrm{gd,sp}=Q_1+Q_2$, give the model's results:

| Quantity | Value |
|---|---:|
| Optimum active area | 0.159 cm² |
| On-resistance | 0.0943 Ω |
| Gate–drain charge | 2.07 × 10⁻⁸ C |
| Conduction loss | 4.72 W |
| Voltage-ramp loss | 4.72 W |
| Minimum total loss | 9.43 W |

Each ramp lasts $Q_\mathrm{gd}/I_g=$ 41.4 ns. The two ramps together occupy less than one hundredth of the period.

If the area were chosen with $\eta=1/2$ for this same charge curve, equation (4) would give 0.0850 cm². The loss of the model at that area would be 11.4 W, which is 1.20 times the minimum. The charge curve therefore affects both the loss and the choice of die area.